# Periodic Headspace Pressure of a Pulsed Precursor Ampoule

## Definitions and conventions

An ampoule holds a solid or liquid precursor below a vapour space, the headspace, of volume $V$. A valve opens for a time $t_p$, the pulse, and then stays closed for a time $t_r$, the recovery. The cycle repeats unchanged.

- $P_n$ is the headspace pressure at the start of pulse $n$, and $P_n'$ the pressure at its end.
- $P_s$ is the saturation pressure at the temperature of the source surface.
- $f$ is the fraction of the vapour present at the pulse start that the pulse removes, so $P_n'=(1-f)P_n$.
- $e$ is the deficit factor of the recovery, the deficit at the next pulse start divided by the deficit at the end of the pulse:

$$e=\frac{P_s-P_{n+1}}{P_s-P_n'} .$$

Perfect recovery is $e=0$, and no recovery is $e=1$. The reference for $e$ is the deficit after the pulse, not $P_s$ itself.

The vapour is pure, ideal and well mixed, at one temperature $T$. Pressure is then proportional to the amount of vapour, $N=PV/(RT)$. At first $P_s$, $f$ and $e$ are constants, independent of pressure, and nothing sublimes while the valve is open. Later sections relax the conditions on supply, $f$ and $P_s$, one at a time.

## Simple case: the pulse empties the headspace

Let $f=1$. Every pulse ends at $P_n'=0$, with deficit $P_s$. The recovery reduces this to $eP_s$, so the next pulse starts at

$$P_{n+1}=(1-e)P_s .$$

The periodic state is reached after one cycle, because an empty headspace keeps no record of its earlier pressure. For $e=0$ the pressure returns to $P_s$, as it should.

## General case: part of the vapour remains

Solve the definition of $e$ for the next starting pressure and insert $P_n'=(1-f)P_n$:

$$P_{n+1}=P_s-e\,[P_s-(1-f)P_n]=(1-e)P_s+qP_n,\qquad q=e(1-f).$$

A periodic state has $P_{n+1}=P_n=P^*$. Collecting the terms in $P^*$ gives $P^*(1-q)=(1-e)P_s$, hence

$$\boxed{\;x\equiv\frac{P^*}{P_s}=\frac{1-e}{1-(1-f)e}\;}$$

To see whether the source reaches this state, subtract $P^*=(1-e)P_s+qP^*$ from the map. The constant term cancels:

$$P_{n+1}-P^*=q(P_n-P^*)\quad\Rightarrow\quad P_n=P^*+q^{\,n-1}(P_1-P^*).$$

For $0\le f\le1$ and $0\le e<1$ we have $0\le q<1$. The distance to $P^*$ therefore shrinks to zero from any starting pressure, without changing sign, and $P^*$ is unique. The factor $q$ is the memory of one cycle: the part of a pressure disturbance that survives both the pulse and the recovery.

Limits:

- $f=1$ returns $x=1-e$, the simple case.
- $f=0$ gives $x=1$: with nothing removed, the headspace fills to saturation.
- $e=0$ gives $x=1$ for any $f$.
- $e=1$ lies outside the range. The map is then $P_{n+1}=(1-f)P_n$. For $f>0$ the headspace runs empty, in agreement with $x=0$. For $f=0$ any pressure persists, and the formula reads $0/0$.

## What one cycle delivers

The periodic dose is the amount removed per pulse, $fP^*V/(RT)$. Measured in units of the saturated content $P_sV/(RT)$, it is $D=fx$. Since $1-(1-f)e=f+(1-f)(1-e)$,

$$\frac1D=\frac{f+(1-f)(1-e)}{f(1-e)}=\frac{1}{1-e}+\frac{1-f}{f}=\frac1f+\frac1{1-e}-1 .$$

Emptying, measured by $f$, and refilling, measured by $1-e$, enter symmetrically. Both $1/f-1$ and $1/(1-e)-1$ are non-negative, so $D$ exceeds neither $f$ nor $1-e$. When $1-e\ll f$, the dose tends to $D\approx1-e$ and hardly depends on $f$: the source then limits delivery, and a longer pulse mainly lowers the starting pressure.

Conservation of matter gives a second route to the result. In the same units, recovery supplies the initial deficit times the part removed from it, $[1-(1-f)x](1-e)$. Setting this equal to the loss $fx$ gives

$$1-e=x\,[f+(1-f)(1-e)]=x\,[1-(1-f)e],$$

which is the boxed formula again.

## Where $f$ comes from

Let vapour leave through an orifice of area $A_o$ into a line at low pressure. For steady, frictionless, adiabatic flow, with $r$ the ratio of throat pressure to headspace pressure and $\gamma$ the heat capacity ratio, density and temperature in the throat are

$$\rho=\rho_0r^{1/\gamma},\qquad T_t=Tr^{(\gamma-1)/\gamma}.$$

With molar mass $M$, the specific heat at constant pressure is $\gamma R/[(\gamma-1)M]$. Energy conservation then gives the throat velocity

$$u^2=\frac{2\gamma}{\gamma-1}\frac{RT}{M}(1-z),\qquad z=r^{(\gamma-1)/\gamma}.$$

Because $r^{2/\gamma}=z^{2/(\gamma-1)}$, the squared mass flux $(\rho u)^2$ is proportional to $z^{2/(\gamma-1)}(1-z)$. Its logarithmic derivative vanishes when

$$\frac{2}{(\gamma-1)z}=\frac1{1-z}\quad\Rightarrow\quad z=\frac2{\gamma+1},\qquad r_c=\left(\frac2{\gamma+1}\right)^{\gamma/(\gamma-1)}.$$

At this maximum $u^2=\gamma RT_t/M$, the squared speed of sound in the throat. Lowering the line pressure below $r_c$ times the headspace pressure cannot raise the flow further, since pressure signals do not travel upstream through a sonic throat. The flow is choked. Dividing the maximum flux by $\rho_0$ gives the volume of headspace gas lost per unit time:

$$C=A_o\sqrt{\frac{\gamma RT}{M}}\left(\frac2{\gamma+1}\right)^{(\gamma+1)/[2(\gamma-1)]}.$$

This $C$ does not depend on pressure. The amount balance is therefore linear:

$$V\frac{dP}{dt}=-CP\quad\Rightarrow\quad f=1-e^{-k_pt_p},\qquad k_p=\frac CV .$$

(In an exponential with a written exponent, such as $e^{-k_pt_p}$, the base is Euler's number; the deficit factor $e$ stands without such an exponent.) For a short pulse $f\approx k_pt_p$, and for a long one $f\to1$.

## Where the deficit factor comes from

The number of molecules of mass $m$ and number density $\nu$ that strike unit area per unit time follows from the Maxwell distribution of one velocity component, of variance $\sigma^2=k_BT/m$:

$$\nu\int_0^\infty \frac{v\,e^{-v^2/2\sigma^2}}{\sigma\sqrt{2\pi}}\,dv=\frac{\nu\sigma}{\sqrt{2\pi}}=\nu w,\qquad w=\sqrt{\frac{k_BT}{2\pi m}} .$$

If a fraction $\alpha$ of the arrivals on a source area $A$ sticks, condensation removes $\alpha Aw\nu$ molecules per second. At saturation emission balances this, so the emission rate is $\alpha Aw\nu_s$. It is set by the surface temperature, and in this model it keeps that value when the vapour is thinner. The net supply is the difference, and in terms of pressure

$$V\frac{dP}{dt}=S(P_s-P),\qquad S=\alpha Aw .$$

The deficit decays exponentially, which gives

$$e=\exp(-k_rt_r),\qquad k_r=\frac SV .$$

For $t_r\to0$ this is 1, and for $t_r\to\infty$ it is 0. Any source resistance that makes the supply proportional to $P_s-P$ leads to the same law with its own $S$.

The two rate equations were integrated numerically for 80 cycles with $t_p=0.5$ s and $t_r=4$ s, from a full and from an empty headspace. The pairs $(k_p,k_r)$ were $(1,0.2)$, $(0.1,0.05)$, $(3,0.05)$ and $(0.2,1)$ s$^{-1}$. All eight runs ended within $10^{-6}P_s$ of the boxed formula.

## Numbers for a heated powder source

Take HfCl$_4$ powder at 443 K, with a saturation pressure of roughly 1 Torr and a headspace of 300 cm$^3$. Let $C=300$ cm$^3$/s, $S=60$ cm$^3$/s, $t_p=0.5$ s and $t_r=4$ s. Then $k_p=1$ s$^{-1}$, $k_r=0.2$ s$^{-1}$, and

$$f=1-e^{-0.5}=0.3935,\qquad e=\exp(-0.8)=0.4493,$$

$$q=0.4493\times0.6065=0.2725,\qquad x=\frac{0.5507}{1-0.2725}=0.757 .$$

The periodic pulse starts at 0.757 Torr (100.9 Pa) and ends at $0.6065\times0.757=0.459$ Torr. A rested ampoule begins at saturation, and its first four pulses start at 1, 0.823, 0.775 and 0.762 Torr. The fourth is the first within 1% of the periodic value.

The first dose is

$$\frac{fP_sV}{RT}=\frac{0.3935\times133.3\ \text{Pa}\times3.00\times10^{-4}\ \text{m}^3}{8.314\times443\ \text{J/mol}}=4.27\ \mu\text{mol}.$$

The periodic dose is 0.757 times this, 3.23 µmol or $1.95\times10^{18}$ molecules. At constant $P_s$, the first pulse after a long rest thus delivers about 32% more than a periodic one.

A pressure record can also be read backwards. If $P_s$ is known, the decay of the first pulse-start pressures gives $q$ and their final value gives $x$. From $x(1-q)=1-e$ follow

$$e=1-x(1-q),\qquad f=1-\frac qe\quad(e>0).$$

Here $e=1-0.757\times0.7275=0.449$, as it must be. This inference needs constant $P_s$, $f$ and $e$, but no particular mechanism behind them. If the source surface cools slowly during the record, the first pressures and the final one belong to different values of $P_s$, and the inferred $f$ and $e$ are wrong.

## Choosing the recovery time

For a wanted ratio $x$, multiply out the boxed formula: $x-x(1-f)e=1-e$. Collecting $e$ gives

$$e=\frac{1-x}{1-(1-f)x},\qquad t_r=-\frac1{k_r}\ln e .$$

For $x=0.95$ with the pulse unchanged, $e=0.05/(1-0.6065\times0.95)=0.118$ and $t_r=10.7$ s. The dose rises by the factor $0.95/0.757=1.25$, while the cycle lengthens from 4.5 s to 11.2 s. Near saturation $e\approx(1-x)/f$, so each further halving of the remaining deficit costs about $(\ln2)/k_r=3.5$ s. The rule holds for constant $P_s$ and linear recovery.

## First extension: supply during the pulse

Sublimation does not stop when the valve opens. The pulse equation becomes

$$\frac{dP}{dt}=-k_pP+k_r(P_s-P)=-(k_p+k_r)(P-yP_s),\qquad y=\frac{k_r}{k_p+k_r}.$$

The pressure relaxes towards $yP_s$, the level of continuous draw. With $g=\exp[-(k_p+k_r)t_p]$, the pulse ends at $x'=gx+(1-g)y$ in units of $P_s$. The recovery still gives $x=1-e+ex'$, so

$$x=\frac{1-e+e(1-g)y}{1-eg}.$$

If supply during the pulse is negligible, $y\to0$ and $g\to1-f$, and the boxed formula returns. If the outlet is closed, $k_p=0$ and $y=1$; the numerator becomes $1-eg$ and $x=1$. For a very fast source $e\to0$ and again $x\to1$.

In the example $g=\exp(-0.6)=0.549$ and $y=1/6$, so

$$x=\frac{0.5507+0.0338}{0.7534}=0.776,$$

which is 2.5% above the main result. With $f$ and $e$ held fixed, the correction vanishes as $k_rt_p\to0$, since then $y\to0$ and $g\to1-f$; here $k_rt_p=0.1$.

## Second extension: a removed fraction that depends on pressure

Suppose that a long narrow tube, not an orifice, limits the flow. For laminar flow of viscosity $\eta$ in a tube of radius $b$, the molar flow is

$$\dot N=-\frac{\pi b^4}{8\eta}\frac{P}{RT}\frac{dP}{dl}.$$

In steady flow $\dot N$ is the same at every position $l$. Integrating along the tube makes it proportional to the difference of the squared end pressures. With a low outlet pressure the loss goes as $P^2$, and in units of $P_s$

$$\frac{dx}{dt}=-\frac a{t_p}x^2\quad\Rightarrow\quad\frac1{x'}=\frac1x+a,\qquad x'=\frac{x}{1+ax}.$$

The removed fraction is now $ax/(1+ax)$, which becomes smaller as the pressure drops. For a fair comparison, let it equal the former $f$ at saturation: $a/(1+a)=f$, so $a=f/(1-f)$. Insert $x'$ in $x=1-e+ex'$ and multiply by $1+ax$:

$$x+ax^2=(1-e)(1+ax)+ex .$$

Collecting powers of $x$,

$$ax^2+(1-e)(1-a)x-(1-e)=0 .$$

For $a>0$ and $e<1$ the product of the roots is negative, so there is one positive root. For $a\to0$ the equation gives $x=1$, the case of no removal. The example has $a=0.649$ and $x=0.784$, which is 3.6% above the orifice result. At this pressure the tube removes only about 34% of the vapour per pulse, against 39% for the orifice, and so the start pressure stays higher.

## Third extension: the source cools

Sublimation takes heat from the surface. With a rough enthalpy $H=100$ kJ/mol and the periodic dose, the mean heat flow is

$$\dot Q=\frac{3.234\times10^{-6}\times10^5\ \text{J}}{4.5\ \text{s}}=72\ \text{mW}.$$

Let all this heat come from below, through powder 1 cm deep, of area 30 cm$^2$ and conductivity 0.1 W/(m K). The thermal resistance is $0.01/(0.1\times0.003)=33.3$ K/W, and the first estimate of the cooling is $\Delta_0=2.4$ K.

For an ideal vapour and a solid of negligible molar volume, $d\ln P_s/dT=H/(RT^2)$. With constant $H$, a surface cooled by $\Delta$ has its saturation pressure multiplied by

$$s(\Delta)=\exp\left[-\frac HR\left(\frac1{T-\Delta}-\frac1T\right)\right].$$

The dose, and with it the heat flow, is multiplied by the same factor, because the cycle map is linear in $P_s$. The cooling therefore satisfies

$$\Delta=\Delta_0\,s(\Delta).$$

For $H\to0$ there is no cooling, since $\Delta_0\to0$. In the example $\Delta=2.1$ K and $s=0.88$. The starting pressure becomes $0.88\times0.757=0.665$ Torr, 12% below the isothermal value. A small temperature change has this effect because $H/(RT^2)$ is about 6% per kelvin.

The boxed formula still holds here, with $P_s$ taken at the cooled surface. This estimate uses the time-averaged heat flow; it leaves out the temperature ripple within a cycle and the slight effect of surface temperature on $S$. It also leaves out radiation from the walls above the bed. If these are at $T$, radiation adds a thermal conductance of up to $4\sigma_{SB}T^3$ times the bed area, with $\sigma_{SB}$ the Stefan–Boltzmann constant. This is 0.06 W/K, against 0.03 W/K for the powder, and could reduce the cooling to about 0.8 K and the pressure loss to about 5%. The values above are therefore for heat from below only. Finally, the estimate takes the sublimation as spread finely and evenly over the bed. If the vapour comes from a few separate openings, heat must converge on them and the cooling there is larger.

The cooled state is reached slowly. For a heat capacity of roughly 0.75 MJ/(m$^3$ K), heat needs a time of order $(0.01\ \text{m})^2\times7.5\times10^5/0.1=750$ s to diffuse through the powder. After the quick settling over the first few pulses, the starting pressure therefore drifts down for many more cycles. With heat from below only, the first dose is larger than the final periodic dose by the factor $1/0.665=1.50$, not 1.32.

## The model beside a real source

The temperature, vapour pressure and enthalpy are rough values for HfCl$_4$; the volume and times are plausible round figures for a pulsed ampoule. The source conductance is a different matter. With $w=42.8$ m/s, $S=60$ cm$^3$/s corresponds to $\alpha A=1.4$ mm$^2$, against a bed area of 30 cm$^2$. For $\alpha$ near 1 this describes a powder almost wholly sealed by residue, far from a fresh charge. A clean bed with $\alpha=1$ would refill the headspace with a time constant of 2.3 ms. It would also resupply it during the pulse, so the boxed formula with $f$ from outflow alone would not describe the pulse; the first extension would, until heat supply or gas transport set the limit. Of the neglected effects sized here, surface cooling moves the number most.

The outflow law has its own conditions. Treating all nine vibrations of the five-atom molecule classically gives a heat capacity $C_v=12R$, so $\gamma=13/12$ and $r_c=0.588$. Choking until the end of the pulse then needs a line pressure below $0.588\times0.459=0.27$ Torr. The example assumes 0.1 Torr; a line near 1 Torr would stop this source from delivering by its own pressure. The ideal orifice for the chosen $C$ is 2.4 mm wide. For an assumed collision diameter $d=0.6$ nm, the mean free path $k_BT/(\sqrt2\,\pi d^2P)$ is 29 µm at saturation, or 0.012 of the bore, so continuum flow is a reasonable description. Friction is less negligible: at such low density the Reynolds number of the orifice is only some tens. The frictionless $C$ is therefore an upper estimate for a given bore, and a real orifice must be somewhat wider than 2.4 mm.

The remaining gas also cools as it expands. With no heat from the walls, the internal energy $U=NC_vT$ changes by the enthalpy carried out, $dU=C_pT\,dN=\gamma U\,dN/N$. Thus $U\propto N^\gamma$ and $T\propto N^{\gamma-1}$. At the end of the pulse the gas is cooler by at most

$$443\,[1-0.6065^{1/12}]=18\ \text{K},$$

about 4%. Since $C\propto\sqrt T$, the outflow conductance falls by at most about 2%. The cycle map remains usable if the walls rewarm the gas before the next pulse.

A carrier gas swept through the ampoule changes the problem more deeply. Total pressure then no longer measures the precursor, and mixing and diffusion help to set the recovery. The boxed formula applies to the precursor partial pressure if the headspace is well mixed and $f$ and $e$, as defined at the start, are still constants. Their expressions in terms of $C$ and $S$ must then be derived anew. The full set of values is in the numerical output.

## Calculated quantities

```
Source temperature: 443 K
Saturation pressure: 1 Torr
Molar mass: 320.3 g/mol
Sublimation enthalpy: 100 kJ/mol
Headspace volume V: 300 cm3
Outlet conductance C: 300 cm3/s
Source conductance S: 60 cm3/s
Pulse time: 0.5 s
Recovery time: 4 s
Emptying rate C/V: 1 1/s
Refilling rate S/V: 0.2 1/s
Removed fraction f: 0.3935
Deficit factor e: 0.4493
Memory factor q: 0.2725
Periodic ratio P_start/P_sat: 0.757
Periodic pulse-start pressure: 0.757 Torr
Periodic pulse-start pressure: 100.9 Pa
Periodic pulse-end pressure: 0.4591 Torr
Start pressure of pulse 1: 1 Torr
Start pressure of pulse 2: 0.8232 Torr
Start pressure of pulse 3: 0.77502 Torr
Start pressure of pulse 4: 0.76189 Torr
First pulse within 1% of periodic value: 4
First dose: 4.273 umol
Periodic dose: 3.234 umol
Periodic dose, molecules: 1.948e+18
Wanted ratio: 0.95
Deficit factor for wanted ratio: 0.118
Recovery time for wanted ratio: 10.69 s
One-way flux speed: 42.78 m/s
Open area equivalent to S: 1.4 mm2
Bed area: 30 cm2
Clean-surface refill time constant: 2.34 ms
Ratio with sublimation during pulse: 0.7758
  change from main formula: 2.48 %
Ratio with long-tube viscous flow: 0.7842
  change from main formula: 3.6 %
Powder depth: 1 cm
Powder thermal conductivity: 0.1 W/(m K)
Mean sublimation heat flow: 71.9 mW
Surface cooling, first estimate: 2.4 K
Surface cooling, self-consistent: 2.1 K
Start pressure with cooled surface: 0.665 Torr
  change from main formula: -12.2 %
Heat capacity ratio: 1.083
Adiabatic bound on gas cooling: 18.1 K
Equivalent choked bore: 2.39 mm
Critical pressure ratio: 0.5882
Highest line pressure for choking: 0.27 Torr
Line pressure: 0.1 Torr
Assumed collision diameter: 0.6 nm
Mean free path at saturation: 28.7 um
Knudsen number of bore: 0.012
```
